# Why hydrogen passivates both boron and phosphorus in silicon: test program

```python
"""
Result under test: hydrogen in silicon counteracts both dopant types because
it is H+ (bond centre, BC) in p-type and H- (tetrahedral site, T) in n-type,
and because the oppositely charged dopant and hydrogen then form neutral pairs.
Symbols: EF Fermi level above the valence edge (eV); N dopant and H hydrogen
density (cm^-3); K pairing constant (cm^3); U = e(0/-) - e(+/0) (eV);
d separation of the two charges in a pair (nm); kT thermal energy (eV).
Bulk levels, binding energies and masses are rough typical inputs. So are the
escape barriers and the attempt rate, on which the pair lifetimes depend strongly.
The molecular fragments test the bonding trend only, not the bulk levels.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gammaln
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9


# ---------- bulk valence density at BC and T, local pseudopotential ----------
def bulk_density_ratios():
    """Valence density at BC and T divided by the cell average."""
    unit = (2 * np.pi * BOHR_NM / 0.5431)**2          # rydberg
    form_factor = {3: -0.21, 8: 0.04, 11: 0.08}       # rydberg, model input
    b = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    all_g = np.array(list(itertools.product(range(-5, 6), repeat=3))) @ b
    mesh = (-0.375, -0.125, 0.125, 0.375)
    at_bc, at_t = 0.0, 0.0
    for u in itertools.product(mesh, repeat=3):
        k = np.array(u) @ b
        kinetic = ((all_g + k)**2).sum(axis=1)
        g, kinetic = all_g[kinetic <= 20], kinetic[kinetic <= 20]
        difference = g[:, None, :] - g[None, :, :]
        square = (difference**2).sum(axis=2)
        potential = np.zeros(square.shape)
        for key, value in form_factor.items():
            potential[square == key] = value
        potential *= np.cos(np.pi / 4 * difference.sum(axis=2))
        _, states = np.linalg.eigh(np.diag(unit * kinetic) + potential)
        filled = states[:, :4]
        phase_t = np.exp(1j * 3 * np.pi / 4 * g.sum(axis=1))
        at_bc += (abs(filled.sum(axis=0))**2).sum()
        at_t += (abs(phase_t @ filled)**2).sum()
    return at_bc / (4 * len(mesh)**3), at_t / (4 * len(mesh)**3)


density_bc, density_t = bulk_density_ratios()
assert density_bc > 1 > density_t


# ---------- Si2H6 + H fragment: BC against T on the bond axis ----------
# Closed-shell energies in a small basis. For the anion the sign of the site
# difference depends on the Si-Si distance: with the bond stretched further than
# here, BC falls below T. The shift towards T on adding electrons remains.
def fragment(site, si_si, charge, central_basis):
    height = 0.0 if site == "BC" else si_si / 2 + 2.35
    atoms = [("H1", (0, 0, height)), ("Si", (0, 0, si_si / 2)),
             ("Si", (0, 0, -si_si / 2))]
    for angle in 2 * np.pi * np.arange(3) / 3:
        r = 1.48 * np.sqrt(8) / 3
        h = np.array([r * np.cos(angle), r * np.sin(angle),
                      si_si / 2 + 1.48 / 3])
        atoms += [("H", tuple(h)), ("H", tuple(-h))]
    mol = gto.M(atom=atoms, charge=charge, verbose=0,
                basis={"Si": "6-31g", "H": "6-31g", "H1": central_basis})
    mf = scf.RHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    mf.kernel()
    if not mf.converged:
        second_order = mf.newton()
        second_order.kernel(mf.mo_coeff, mf.mo_occ)
        assert second_order.converged
        mf.mo_coeff, mf.mo_occ = second_order.mo_coeff, second_order.mo_occ
        mf.mo_energy, mf.e_tot = second_order.mo_energy, second_order.e_tot
        mf.converged = True
    return mol, mf


def fragment_energies(site, si_si, charge):
    _, mf = fragment(site, si_si, charge, "6-31++g**")
    correlation = mp.MP2(mf).kernel()[0]
    return HARTREE * np.array([mf.e_tot, mf.e_tot + correlation])


energy_short = fragment("BC", 2.35, 1, "6-31g")[1].e_tot * HARTREE
bridge, bridge_mf = fragment("BC", 3.20, 1, "6-31g")
energy_long = bridge_mf.e_tot * HARTREE
z = 0.8 / (BOHR_NM * 10)
axis_points = np.array([[0, 0, -z], [0, 0, 0], [0, 0, z]])
lumo_values = (bridge.eval_gto("GTOval_sph", axis_points)
               @ bridge_mf.mo_coeff[:, bridge.nelectron // 2])
assert energy_long < energy_short
assert abs(lumo_values[0]) > 0.01
assert abs(lumo_values[0] + lumo_values[2]) < 1e-3 * abs(lumo_values[0])
assert abs(lumo_values[1]) < 1e-3 * abs(lumo_values[0])

site_difference = {}
for q in (1, -1):
    bc = np.minimum(fragment_energies("BC", 2.95, q),
                    fragment_energies("BC", 3.20, q))
    site_difference[q] = bc - fragment_energies("T", 2.35, q)
preference_shift = site_difference[-1] - site_difference[1]
assert np.all(preference_shift > 0)

# ---------- charge states and equilibrium ----------
# Hydrogen molecules are left out. Where they can form, they may take up much of
# the hydrogen, which weakens passivation in the phosphorus example and changes
# the Fermi level found with excess hydrogen.
T = 400.0
kT = sc.k * T / sc.e
GAP, LEVEL_DONOR, LEVEL_ACCEPTOR = 1.12, 0.92, 0.52
N_SI, N_DOP, H_TOT = 5e22, 1e17, 0.9e17
BIND = {-1: 0.8, +1: 0.5}       # keyed by the charge of the ionised dopant
SITES_PLUS, SITES_MINUS, SPIN = 2, 1, 2
U = LEVEL_ACCEPTOR - LEVEL_DONOR
crossing = (LEVEL_DONOR + LEVEL_ACCEPTOR) / 2


def stable_charges(level_donor, level_acceptor):
    ef = np.linspace(0, GAP, 11201)
    energies = np.array([ef - level_donor, 0 * ef, level_acceptor - ef])
    return ef, np.argmin(energies, axis=0)


ef_scan, stable = stable_charges(LEVEL_DONOR, LEVEL_ACCEPTOR)
assert not np.any(stable == 1)
assert abs(ef_scan[np.argmax(stable == 2)] - crossing) < 2e-4
assert np.any(stable_charges(LEVEL_ACCEPTOR, LEVEL_DONOR)[1] == 1)


def band_density(mass):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * T / sc.h**2)**1.5 * 1e-6


NC, NV = band_density(1.1), band_density(0.8)


def fractions(ef):
    w = np.array([SITES_PLUS * np.exp((LEVEL_DONOR - ef) / kT),
                  SITES_PLUS * SPIN,
                  SITES_MINUS * np.exp((ef - LEVEL_ACCEPTOR) / kT)])
    return w / w.sum()


def pair_count(k_eff, dopants, hydrogen):
    b = k_eff * (dopants + hydrogen) + 1
    c = k_eff * dopants * hydrogen
    return 2 * c / (b + np.sqrt(b * b - 4 * k_eff * c))


def pair_constant(dopant_charge):
    free_sites = SITES_PLUS if dopant_charge < 0 else SITES_MINUS
    return 4 / (free_sites * N_SI) * np.exp(BIND[dopant_charge] / kT)


def equilibrium(dopant_charge, hydrogen, pairing=True, gap=GAP):
    k_pair = pair_constant(dopant_charge) if pairing else 0.0
    partner = 0 if dopant_charge < 0 else 2

    def state(ef):
        f = fractions(ef)
        pairs = pair_count(k_pair * f[partner], N_DOP, hydrogen)
        p, n = NV * np.exp(-ef / kT), NC * np.exp((ef - gap) / kT)
        charge = (p - n + (f[0] - f[2]) * (hydrogen - pairs)
                  + dopant_charge * (N_DOP - pairs))
        return charge, p, n, pairs, f

    ef = brentq(lambda x: state(x)[0], 0.0, gap, xtol=1e-13)
    _, p, n, pairs, f = state(ef)
    return dict(ef=ef, carriers=p if dopant_charge < 0 else n, pairs=pairs, f=f)


paired = {s: equilibrium(s, H_TOT) for s in (-1, 1)}
unpaired = {s: equilibrium(s, H_TOT, pairing=False) for s in (-1, 1)}
for result in (*paired.values(), *unpaired.values()):
    assert abs((N_DOP - result["carriers"]) / H_TOT - 1) < 0.02
excess = {s: equilibrium(s, 2 * N_DOP) for s in (-1, 1)}
excess_free = {s: equilibrium(s, 2 * N_DOP, pairing=False) for s in (-1, 1)}
for s in (-1, 1):
    predicted = (crossing + kT / 2 * np.log(SITES_PLUS / SITES_MINUS)
                 + s * kT * np.arctanh(0.5))
    assert abs(excess_free[s]["ef"] - predicted) < 1e-3

# mass action against an explicit canonical sum on a finite lattice
dop, hyd, free, boltzmann = 400, 300, 400000, 1250.0
m = np.arange(hyd + 1)


def log_choose(a, b):
    return gammaln(a + 1) - gammaln(b + 1) - gammaln(a - b + 1)


logw = (log_choose(dop, m) + m * np.log(4 * boltzmann)
        + log_choose(free, hyd - m))
weights = np.exp(logw - logw.max())
mean_pairs = (m * weights).sum() / weights.sum()
law_pairs = pair_count(4 * boltzmann / free, dop, hyd)
assert abs(mean_pairs / law_pairs - 1) < 0.01

# ---------- can the neutral pair still bind a shallow carrier? ----------
ell = np.arange(30)
coupling = (ell[:-1] + 1) / np.sqrt((2 * ell[:-1] + 1) * (2 * ell[:-1] + 3))
cosine = np.diag(coupling, 1) + np.diag(coupling, -1)
angular = np.diag(ell * (ell + 1.0))
critical = brentq(lambda b: np.linalg.eigvalsh(angular + b * cosine)[0] + 0.25,
                  0.5, 2.0) / 2
gaussians = [[l, [1e-3 * 3.0**k, 1.0]] for l in range(4) for k in range(11)]
probe = gto.M(atom="H 0 0 0", basis={"H": gaussians}, spin=1, verbose=0)


def dipole_ground_energy(separation):
    """Lowest energy in this basis for charges +1 and -1, effective atomic units."""
    with probe.with_rinv_origin((0, 0, 0)):
        attraction = probe.intor("int1e_rinv")
    with probe.with_rinv_origin((0, 0, separation)):
        repulsion = probe.intor("int1e_rinv")
    return eigh(probe.intor("int1e_kin") - attraction + repulsion,
                probe.intor("int1e_ovlp"), eigvals_only=True)[0]


dipole_below, dipole_above = dipole_ground_energy(0.5), dipole_ground_energy(2.0)
assert 0.5 < critical < 2.0 and dipole_below > 0 > dipole_above
EPS = 11.7
MASS = {-1: 0.40, 1: 0.26}
SEPARATION = {-1: 0.15, 1: 0.40}
critical_nm = {s: critical * EPS / MASS[s] * BOHR_NM for s in (-1, 1)}
critical_heavy = critical * EPS / 0.98 * BOHR_NM
assert all(SEPARATION[s] < critical_nm[s] for s in (-1, 1))

# ---------- scattering by a pair relative to a single charge ----------
# Evaluated at carrier energy kT; the ratio is larger for faster carriers.
residual, scatterers = {}, {}
for s in (-1, 1):
    wave = np.sqrt(2 * MASS[s] * sc.m_e * sc.k * T) / sc.hbar * 1e-9
    kappa = np.sqrt(sc.e**2 * paired[s]["carriers"] * 1e6
                    / (EPS * sc.epsilon_0 * sc.k * T)) * 1e-9
    x, wx = np.polynomial.legendre.leggauss(400)
    mu, wmu = np.polynomial.legendre.leggauss(40)
    q, wq = wave * (x + 1), wave * wx
    kernel = q**3 / (q**2 + kappa**2)**2
    phase = np.exp(1j * SEPARATION[s] * np.outer(q, mu))
    form = (abs(1 - phase)**2 @ wmu) / 2
    residual[s] = (wq * kernel * form).sum() / (wq * kernel).sum()
    y = 4 * wave**2 / kappa**2
    formula = (SEPARATION[s]**2 * kappa**2 / 3
               * (y - 2 * np.log1p(y) + y / (1 + y))
               / (np.log1p(y) - y / (1 + y)))
    assert abs(formula / residual[s] - 1) < 0.02
    pairs = paired[s]["pairs"]
    scatterers[s] = N_DOP + H_TOT - 2 * pairs + residual[s] * pairs
    assert scatterers[s] < N_DOP < N_DOP + H_TOT

# ---------- printed numbers ----------
print(f"Bulk valence density / average: BC {density_bc:.2f}, T {density_t:.2f}")
print(f"Si2H7+ energy, Si-Si 0.320 minus 0.235 nm: {energy_long-energy_short:.2f} eV")
print(f"Si2H7+ LUMO at -0.08, 0, +0.08 nm: {lumo_values[0]:.4f}, "
      f"{abs(lumo_values[1]):.4f}, {lumo_values[2]:.4f} bohr^-3/2")
for i, method in enumerate(("HF", "MP2")):
    print(f"Si2H6+H {method} E(BC)-E(T): charge + {site_difference[1][i]:.2f}, "
          f"charge - {site_difference[-1][i]:.2f} eV")
    print(f"Si2H6+H {method} shift towards T on adding 2 e: "
          f"{preference_shift[i]:.2f} eV")
print(f"Inputs: T {T:.0f} K, kT {kT:.5f} eV, gap {GAP} eV")
print(f"Inputs: e(+/0) {LEVEL_DONOR}, e(0/-) {LEVEL_ACCEPTOR} eV")
print(f"U {U:.2f} eV, e(+/-) {crossing:.2f} eV")
print(f"Dopants {N_DOP:.1e}, hydrogen {H_TOT:.1e}, Si atoms {N_SI:.1e} cm^-3")
print(f"Band densities: Nc {NC:.2e}, Nv {NV:.2e} cm^-3")
print(f"Lattice sum pairs {mean_pairs:.2f}, mass action {law_pairs:.2f} (count)")
print(f"Critical dipole length {critical:.4f} effective Bohr radii")
print(f"Dipole lowest energy in this basis: length 0.5 {dipole_below:.5f}, "
      f"length 2 {dipole_above:.5f} eff. hartree")
print(f"Critical length with mass 0.98: {critical_heavy:.3f} nm")
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * EPS) * 1e9
print(f"Distance where attraction equals kT: {coulomb/kT:.2f} nm")
for s, name in ((-1, "B"), (1, "P")):
    r, f = paired[s], paired[s]["f"]
    print(f"{name}: binding input {BIND[s]} eV, K {pair_constant(s):.2e} cm^3")
    print(f"{name}: EF {r['ef']:.3f} eV, carriers {r['carriers']:.3e} cm^-3")
    print(f"{name}: carriers without pairing {unpaired[s]['carriers']:.3e} cm^-3")
    print(f"{name}: pairs {r['pairs']:.3e} cm^-3, H paired {100*r['pairs']/H_TOT:.1f} %")
    print(f"{name}: free-H fractions +,0,-: {f[0]:.2e}, {f[1]:.2e}, {f[2]:.2e}")
    print(f"{name}: EF at H=2N: paired {excess[s]['ef']:.3f}, "
          f"unpaired {excess_free[s]['ef']:.3f} eV")
    print(f"{name}: mass {MASS[s]}, charge separation {SEPARATION[s]} nm, "
          f"critical {critical_nm[s]:.2f} nm")
    print(f"{name}: continuum attraction there {coulomb/SEPARATION[s]:.2f} eV")
    print(f"{name}: pair/ion scattering ratio {residual[s]:.5f}")
    print(f"{name}: effective scatterers {scatterers[s]:.2e}, "
          f"unpaired {N_DOP+H_TOT:.2e} cm^-3")
    barrier = BIND[s] + (0.5 if s < 0 else 0.7)
    life = [1e-13 * np.exp(barrier * sc.e / (sc.k * t)) / 3600 for t in (300, 400)]
    print(f"{name}: escape barrier {barrier:.1f} eV, life 300 K {life[0]:.1e}, "
          f"400 K {life[1]:.1e} h")
    loose = H_TOT - r["pairs"]
    occupancy = f[0] * loose / (SITES_PLUS * N_SI) * f[2] * loose / (SITES_MINUS * N_SI)
    threshold = kT * np.log(H_TOT / 4 / N_SI / occupancy)
    print(f"{name}: H2 binding (from H+ and H-) for half of H, "
          f"at this EF and free H: {threshold:.2f} eV")
neutral = 4 * N_DOP / NV * np.exp(0.045 / kT)
print(f"Neglected: neutral/ionised B before H, about {neutral:.3f}")
print(f"Neglected: degeneracy N/Nc {N_DOP/NC:.4f}, N/Nv {N_DOP/NV:.4f}")
small_gap = equilibrium(1, H_TOT, gap=GAP - 0.03)
print(f"Gap smaller by 0.03 eV: P carriers {small_gap['carriers']:.3e} cm^-3")
print(f"Zero-point energy of a 2000 cm^-1 stretch: {sc.h*sc.c*2e5/2/sc.e:.3f} eV")
print("all good")
```

Printed output:

```
Bulk valence density / average: BC 3.26, T 0.13
Si2H7+ energy, Si-Si 0.320 minus 0.235 nm: -4.37 eV
Si2H7+ LUMO at -0.08, 0, +0.08 nm: 0.1532, 0.0000, -0.1532 bohr^-3/2
Si2H6+H HF E(BC)-E(T): charge + -4.83, charge - 0.78 eV
Si2H6+H HF shift towards T on adding 2 e: 5.62 eV
Si2H6+H MP2 E(BC)-E(T): charge + -4.26, charge - 0.65 eV
Si2H6+H MP2 shift towards T on adding 2 e: 4.91 eV
Inputs: T 400 K, kT 0.03447 eV, gap 1.12 eV
Inputs: e(+/0) 0.92, e(0/-) 0.52 eV
U -0.40 eV, e(+/-) 0.72 eV
Dopants 1.0e+17, hydrogen 9.0e+16, Si atoms 5.0e+22 cm^-3
Band densities: Nc 4.46e+19, Nv 2.76e+19 cm^-3
Lattice sum pairs 210.98, mass action 210.84 (count)
Critical dipole length 0.6393 effective Bohr radii
Dipole lowest energy in this basis: length 0.5 0.00103, length 2 -0.08793 eff. hartree
Critical length with mass 0.98: 0.404 nm
Distance where attraction equals kT: 3.57 nm
B: binding input 0.8 eV, K 4.80e-13 cm^3
B: EF 0.273 eV, carriers 1.000e+16 cm^-3
B: carriers without pairing 1.000e+16 cm^-3
B: pairs 8.998e+16 cm^-3, H paired 100.0 %
B: free-H fractions +,0,-: 1.00e+00, 1.42e-08, 2.75e-12
B: EF at H=2N: paired 0.732, unpaired 0.713 eV
B: mass 0.4, charge separation 0.15 nm, critical 0.99 nm
B: continuum attraction there 0.82 eV
B: pair/ion scattering ratio 0.00153
B: effective scatterers 1.02e+16, unpaired 1.90e+17 cm^-3
B: escape barrier 1.3 eV, life 300 K 1.9e+05, 400 K 6.7e-01 h
B: H2 binding (from H+ and H-) for half of H, at this EF and free H: 1.93 eV
P: binding input 0.5 eV, K 1.60e-16 cm^3
P: EF 0.831 eV, carriers 1.012e+16 cm^-3
P: carriers without pairing 1.057e+16 cm^-3
P: pairs 7.299e+16 cm^-3, H paired 81.1 %
P: free-H fractions +,0,-: 3.22e-03, 4.84e-04, 9.96e-01
P: EF at H=2N: paired 0.735, unpaired 0.751 eV
P: mass 0.26, charge separation 0.4 nm, critical 1.52 nm
P: continuum attraction there 0.31 eV
P: pair/ion scattering ratio 0.00748
P: effective scatterers 4.46e+16, unpaired 1.90e+17 cm^-3
P: escape barrier 1.2 eV, life 300 K 4.0e+03, 400 K 3.7e-02 h
P: H2 binding (from H+ and H-) for half of H, at this EF and free H: 0.74 eV
Neglected: neutral/ionised B before H, about 0.053
Neglected: degeneracy N/Nc 0.0022, N/Nv 0.0036
Gap smaller by 0.03 eV: P carriers 1.059e+16 cm^-3
Zero-point energy of a 2000 cm^-1 stretch: 0.124 eV
all good
```
